# Symmetry of strain coupling to X2- distortions in fluorite HfO2: test program

```python
"""
Result under test: in cubic fluorite the three X2- arms q_x, q_y, q_z couple
to homogeneous strain e, at order e*q^2, only through
    sum_i e_ii [g1 q_i^2 + g2 (q_j^2 + q_k^2)].
Shear e_xy does not couple to q_x q_y: lattice translations reverse that
product, and the local couplings of the eight oxygens cancel in pairs.

Symbols: a = cubic lattice constant; q_i = oxygen displacement amplitude;
e = symmetric strain tensor; V = a^3; C11, C12, C44 = elastic constants.
Atoms are placed at (1+e)(R+u). Energies are per 12-atom cubic cell.
Site coordinates are integers in units of a/4, periodic modulo 4.
The bond model tests symmetry; the Landau model uses rough HfO2-like values.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize

a = 0.508  # nm
oxygen_sites = [np.array(s) for s in itertools.product((1, 3), repeat=3)]
fcc_shifts = [np.array(t) for t in ((0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0))]


def pattern(site):
    """Signs of the x, y and z displacements in the three X2- arms."""
    s = np.where(np.asarray(site) % 4 == 1, 1.0, -1.0)
    return np.array([s[1]*s[2], s[2]*s[0], s[0]*s[1]])


# ---------- symmetry: act on the displacement patterns themselves ----------
rotations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.zeros((3, 3), dtype=int)
        for row in range(3):
            R[row, perm[row]] = signs[row]
        rotations.append(R)


def arm_matrix(R, shift):
    M = np.zeros((3, 3))
    for site in oxygen_sites:
        image = (R @ site + shift) % 4
        M += R * np.outer(pattern(image), pattern(site)) / 8
    return M


full, translations, cation_group, oxygen_group = [], [], [], []
corner = np.array([1, 1, 1])
for R in rotations:
    for shift in fcc_shifts:
        M = arm_matrix(R, shift)
        assert np.allclose(M @ M.T, np.eye(3))  # the three arms are closed
        full.append((R, M))
        if np.array_equal(R, np.eye(3, dtype=int)):
            translations.append((R, M))
        if not shift.any():
            cation_group.append((R, M))
        if np.array_equal((R @ corner + shift) % 4, corner):
            oxygen_group.append((R, M))
assert (len(full), len(cation_group), len(oxygen_group)) == (192, 48, 24)


def diagonal_character(M):
    return sum(M[i, i]**2 for i in range(3))


def offdiagonal_character(M):
    return sum(M[i, i]*M[j, j] + M[i, j]*M[j, i]
               for i, j in ((0, 1), (0, 2), (1, 2)))


def invariant_count(group, strain_character, arm_character):
    value = np.mean([strain_character(R)*arm_character(M) for R, M in group])
    assert abs(value - round(value)) < 1e-9
    return int(round(value))


def coupling_counts(group):
    return [invariant_count(group, s, q)
            for s in (diagonal_character, offdiagonal_character)
            for q in (diagonal_character, offdiagonal_character)]


counts = {name: coupling_counts(group) for name, group in (
    ("full space group", full), ("translations only", translations),
    ("cation site group", cation_group), ("oxygen site group", oxygen_group))}
assert counts["full space group"] == [2, 0, 0, 0]
assert counts["translations only"] == [9, 0, 9, 0]
assert counts["cation site group"] == [2, 2, 0, 0]
assert counts["oxygen site group"] == [2, 0, 0, 1]


def symmetric_power_character(M, order):
    traces = [np.trace(np.linalg.matrix_power(M, k)) for k in range(order + 1)]
    h = [1.0]
    for n in range(1, order + 1):
        h.append(sum(traces[k]*h[n-k] for k in range(1, n + 1))/n)
    return h[order]


highest_order = 8
shear_orders = [invariant_count(
    full, offdiagonal_character,
    lambda M, n=n: symmetric_power_character(M, n))
    for n in range(1, highest_order + 1)]
assert not any(shear_orders)

# ---------- bond energy, summed directly over atoms ----------
A_hfo, rho_hfo = 1500.0, 0.035  # eV, nm
A_oo, rho_oo = 2000.0, 0.030    # eV, nm


def build_bonds(max_square):
    d, arm_difference, strength, decay, weight, o_site, hf_site = ([] for _ in range(7))
    for site in oxygen_sites:
        for step in itertools.product(range(-4, 5), repeat=3):
            step = np.array(step)
            square = step @ step
            if square == 0 or square > max_square:
                continue
            other = site + step
            to_oxygen = np.all(other % 2 == 1)
            to_cation = np.all(other % 2 == 0) and other.sum() % 4 == 0
            if not (to_oxygen or to_cation):
                continue
            d.append(step*a/4)
            arm_difference.append((pattern(other) if to_oxygen else 0) - pattern(site))
            strength.append(A_oo if to_oxygen else A_hfo)
            decay.append(rho_oo if to_oxygen else rho_hfo)
            weight.append(0.5 if to_oxygen else 1.0)
            o_site.append(tuple(site) if to_cation else (-1, -1, -1))
            hf_site.append(tuple(other % 4) if to_cation else (-1, -1, -1))
    return dict(d=np.array(d), p=np.array(arm_difference), A=np.array(strength),
                rho=np.array(decay), w=np.array(weight),
                o=np.array(o_site), hf=np.array(hf_site))


def bond_energy(bonds, strain, q, weights=None):
    vectors = (bonds["d"] + bonds["p"]*q) @ (np.eye(3) + strain)
    lengths = np.sqrt(np.sum(vectors**2, axis=1))
    w = bonds["w"] if weights is None else weights
    return np.sum(w*bonds["A"]*np.exp(-lengths/bonds["rho"]))


near, far = build_bonds(4), build_bonds(16)
unit = np.eye(3)
e_zz, e_xx = np.diag(unit[2]), np.diag(unit[0])
e_xy = np.zeros((3, 3))
e_xy[0, 1] = e_xy[1, 0] = 1
de, dq = 1e-3, 2e-4


def product_coupling(bonds, strain, i, j, weights=None):
    total = sum(s*t*u*bond_energy(bonds, s*de*strain,
                dq*(t*unit[i] + u*unit[j]), weights)
                for s, t, u in itertools.product((-1, 1), repeat=3))
    return total/(8*de*dq**2)


def square_coupling(bonds, strain, i):
    total = 0.0
    for s in (-1, 1):
        E = [bond_energy(bonds, s*de*strain, t*dq*unit[i]) for t in (-1, 0, 1)]
        total += s*(E[0] + E[2] - 2*E[1])
    return total/(4*de*dq**2)


def linear_coupling(bonds, strain, i):
    return sum(s*t*bond_energy(bonds, s*de*strain, t*dq*unit[i])
               for s, t in itertools.product((-1, 1), repeat=2))/(4*de*dq)


r, s_oo = np.sqrt(3)*a/4, a/2
phi = A_hfo*np.exp(-r/rho_hfo)
h = -phi/(rho_hfo*r)
rh1 = phi*(1/rho_hfo**2 + 1/(rho_hfo*r))
r2h2 = -phi*(r/rho_hfo**3 + 2/rho_hfo**2 + 2/(rho_hfo*r))
psi = A_oo*np.exp(-s_oo/rho_oo)
k_oo = -psi/(rho_oo*s_oo)
sk1 = psi*(1/rho_oo**2 + 1/(rho_oo*s_oo))
g1_bond = 8*(4*h + 28*rh1/9 + 2*r2h2/9 + 8*k_oo)
g2_bond = 8*(4*rh1/9 + 2*r2h2/9 + 2*sk1)
Lambda = 8*h + 40*rh1/9 + 8*r2h2/9
g1_direct = square_coupling(near, e_zz, 2)
g2_direct = square_coupling(near, e_xx, 2)
assert np.isclose(g1_direct, g1_bond, rtol=3e-3)
assert np.isclose(g2_direct, g2_bond, rtol=3e-3)

local = []
for site in oxygen_sites:
    selected = near["w"]*np.all(near["o"] == site, axis=1)
    value = product_coupling(near, e_xy, 0, 1, selected)
    assert np.isclose(value, Lambda*pattern(site)[2], rtol=3e-3)
    local.append(value)
positive_sites = sum(v > 0 for v in local)
assert positive_sites == 4

# Zero limits allow rounding noise in third differences; allowed terms are thousands.
shear_cross = product_coupling(far, e_xy, 0, 1)
normal_cross = product_coupling(far, e_zz, 0, 1)
shear_square = square_coupling(far, e_xy, 2)
assert max(map(abs, (shear_cross, normal_cross, shear_square))) < 1.0
for strain in (e_zz, e_xy):
    assert abs(linear_coupling(far, strain, 2)) < 1e-3

delta = 0.10
special_o = near["w"]*(1 + delta*np.all(near["o"] == (1, 1, 1), axis=1))
special_hf = near["w"]*(1 + delta*np.all(near["hf"] == (0, 0, 0), axis=1))
o_shear = product_coupling(near, e_xy, 0, 1, special_o)
o_normal = product_coupling(near, e_zz, 0, 1, special_o)
hf_shear = product_coupling(near, e_xy, 0, 1, special_hf)
hf_normal = product_coupling(near, e_zz, 0, 1, special_hf)
assert np.isclose(o_shear, delta*Lambda, rtol=3e-3)
assert np.isclose(hf_normal, delta*8*(r2h2-rh1)/9, rtol=3e-3)
assert max(abs(o_normal), abs(hf_shear)) < 1.0

# ---------- Landau example with rough HfO2-like parameters ----------
V = a**3
gpa = 1e9*1e-27/const.e  # eV/nm^3
C11_GPa, C12_GPa, C44_GPa = 550.0, 100.0, 80.0
C11, C12, C44 = (c*gpa for c in (C11_GPa, C12_GPa, C44_GPa))
A, B, D = 900.0, 6.5e5, 2.0e6       # eV/nm^2, eV/nm^4, eV/nm^4
g1, g2 = -1.1e4, -1.0e3            # eV/nm^2


def landau(q, normal, shear=(0, 0, 0)):
    q2, normal, shear = np.asarray(q)**2, np.asarray(normal), np.asarray(shear)
    quartic = B*np.sum(q2**2) + D*(q2[0]*q2[1] + q2[1]*q2[2] + q2[2]*q2[0])
    coupling = normal @ (g1*q2 + g2*(q2.sum() - q2))
    elastic = V*(0.5*(C11-C12)*np.sum(normal**2)
                 + 0.5*C12*normal.sum()**2 + 2*C44*np.sum(shear**2))
    return -A*q2.sum() + quartic + coupling + elastic


B_gain = (g1-g2)**2/(3*V*(C11-C12)) + (g1+2*g2)**2/(6*V*(C11+2*C12))
B_free = B - B_gain
q0 = np.sqrt(A/(2*B_free))
tetragonal = -(g1-g2)*q0**2/(V*(C11-C12))
volume_strain = -(g1+2*g2)*q0**2/(V*(C11+2*C12))
ezz0 = volume_strain/3 + 2*tetragonal/3
exx0 = ezz0 - tetragonal
depth = A**2/(4*B_free)
free = minimize(lambda x: landau(0.01*x[:3], 0.01*x[3:6], 0.01*x[6:]),
                [0.3, 0.2, 2.8, 0.1, 0.2, 0.3, 0.2, -0.1, 0.1],
                method="BFGS", options={"gtol": 1e-7})
q_num, e_num, shear_num = 0.01*free.x[:3], 0.01*free.x[3:6], 0.01*free.x[6:]
arm = int(np.argmax(abs(q_num)))
others = [i for i in range(3) if i != arm]
assert np.isclose(abs(q_num[arm]), q0, rtol=1e-3)
assert np.max(abs(q_num[others])) < 1e-5
assert np.isclose(e_num[arm], ezz0, rtol=1e-3)
assert np.allclose(e_num[others], exx0, atol=2e-5)
assert np.isclose(-free.fun, depth, rtol=1e-4)
assert np.max(abs(shear_num)) < 1e-5


def film_coefficients(direction):
    G = g1 if direction == 2 else g2
    inplane = 2*g2 if direction == 2 else g1+g2
    return inplane - 2*G*C12/C11, B - G**2/(2*V*C11)


def film_energy(direction, eta):
    slope, quartic = film_coefficients(direction)
    return -(A - slope*eta)**2/(4*quartic)


def film_numeric(direction, eta):
    result = minimize(lambda x: landau(0.01*x[0]*unit[direction],
                      [eta, eta, 0.01*x[1]]), [3.0, 0.0], method="BFGS",
                      options={"gtol": 1e-7})
    cubic = landau(np.zeros(3), [eta, eta, -2*C12*eta/C11])
    return result.fun - cubic


eta = 0.01
film_z, film_x = film_energy(2, eta), film_energy(0, eta)
matched_z, matched_x = film_energy(2, 0.0), film_energy(0, 0.0)
for direction in (0, 2):
    for strain in (0.0, eta):
        assert np.isclose(film_numeric(direction, strain),
                          film_energy(direction, strain), atol=1e-6)
slope_z, Bz = film_coefficients(2)
slope_x, Bx = film_coefficients(0)
eta_cross = A*(np.sqrt(Bx)-np.sqrt(Bz))/(slope_z*np.sqrt(Bx)-slope_x*np.sqrt(Bz))
assert abs(film_numeric(2, eta_cross)-film_numeric(0, eta_cross)) < 2e-6

# ---------- sizes of neglected effects ----------
strain0 = np.diag([exx0, exx0, ezz0])


def bond_interaction_ratio(amplitude):
    q = amplitude*unit[2]
    zero = np.zeros((3, 3))
    mixed = (bond_energy(near, strain0, q) - bond_energy(near, strain0, 0*q)
             - bond_energy(near, zero, q) + bond_energy(near, zero, 0*q))
    return mixed/((g1_bond*ezz0 + 2*g2_bond*exx0)*amplitude**2)


ratio_small, ratio_full = bond_interaction_ratio(dq), bond_interaction_ratio(q0)
mass = 8*15.999*const.atomic_mass
stiffness = 4*A*const.e/1e-18
omega = np.sqrt(stiffness/mass)


def mode_rms(T):
    return 1e9*np.sqrt(const.hbar/(2*mass*omega)
                       / np.tanh(const.hbar*omega/(2*const.k*T)))


expansion, T_use, T_anneal = 1e-5, 300.0, 700.0
thermal_strain = expansion*(T_anneal-T_use)
field_MV_cm, relative_permittivity = 3.0, 30.0
field_energy = (0.5*const.epsilon_0*(relative_permittivity-1)
                * (field_MV_cm*1e8)**2*V*1e-27/const.e)

print("Invariant counts: normal*squares, normal*products, shear*squares, shear*products")
for name, values in counts.items():
    print(f"  {name}: {values}")
print(f"Shear invariants for q orders 1 to {highest_order}: {shear_orders}")
print("BOND MODEL (symmetry demonstration)")
print(f"Hf-O strength {A_hfo:.0f} eV, decay {rho_hfo:.3f} nm, length {r:.4f} nm")
print(f"O-O strength {A_oo:.0f} eV, decay {rho_oo:.3f} nm, length {s_oo:.4f} nm")
print(f"g1 formula / direct: {g1_bond:.1f} / {g1_direct:.1f} eV/nm^2")
print(f"g2 formula / direct: {g2_bond:.1f} / {g2_direct:.1f} eV/nm^2")
print(f"Local shear coefficient Lambda: {Lambda:.1f} eV/nm^2")
print(f"Oxygens with positive / negative local term: {positive_sites} / {8-positive_sites}")
print(f"Total e_xy*qx*qy coefficient below 1 eV/nm^2: {abs(shear_cross) < 1}")
print(f"Total e_zz*qx*qy coefficient below 1 eV/nm^2: {abs(normal_cross) < 1}")
print(f"Bond change at one special site: {100*delta:.0f} %")
print(f"Special O: e_xy*qx*qy coefficient {o_shear:.1f} eV/nm^2")
print(f"Special Hf: e_zz*qx*qy coefficient {hf_normal:.1f} eV/nm^2")
print("LANDAU MODEL (rough HfO2-like inputs)")
print(f"Lattice constant {a:.3f} nm; cell volume {V:.5f} nm^3")
print(f"C11, C12, C44: {C11_GPa:.0f}, {C12_GPa:.0f}, {C44_GPa:.0f} GPa")
print(f"A: {A:.0f} eV/nm^2; B, D: {B:.3e}, {D:.3e} eV/nm^4")
print(f"g1, g2: {g1:.0f}, {g2:.0f} eV/nm^2")
print(f"Quartic reduction by strain: {B_gain:.4e} eV/nm^4")
print(f"Relaxed quartic coefficient: {B_free:.4e} eV/nm^4")
print(f"Oxygen displacement q0: {q0:.5f} nm")
print(f"Strain e_zz, e_xx: {100*ezz0:.3f}, {100*exx0:.3f} %")
print(f"Tetragonal strain e_zz-e_xx: {100*tetragonal:.3f} %")
print(f"Trace of strain: {100*volume_strain:.3f} %")
print(f"Axial ratio c/a: {(1+ezz0)/(1+exx0):.4f}")
print(f"Well depth: {depth:.4f} eV/cell = {250*depth:.1f} meV per HfO2")
print("FILM (energies relative to the equally strained cubic film)")
print(f"Zero in-plane strain, z / x arm: {matched_z:.4f} / {matched_x:.4f} eV/cell")
print(f"In-plane strain {100*eta:.1f} %, z / x arm: {film_z:.4f} / {film_x:.4f} eV/cell")
print(f"Energy z minus x at that strain: {1000*(film_z-film_x):.2f} meV/cell")
print(f"Crossover in-plane strain: {100*eta_cross:.3f} %")
print("NEGLECTED EFFECTS")
print(f"Bond-model coupling / linear law, small q: {ratio_small:.3f}")
print(f"Bond-model coupling / linear law, q0: {ratio_full:.3f}")
print(f"Single-cell mode quantum: {1000*const.hbar*omega/const.e:.1f} meV")
print(f"Single-cell rms q at {T_use:.0f} / {T_anneal:.0f} K: "
      f"{mode_rms(T_use):.5f} / {mode_rms(T_anneal):.5f} nm")
print(f"Rough thermal expansion coefficient: {expansion:.1e} 1/K")
print(f"Thermal strain from {T_use:.0f} to {T_anneal:.0f} K: {100*thermal_strain:.2f} %")
print(f"Field {field_MV_cm:.1f} MV/cm, rough relative permittivity {relative_permittivity:.0f}")
print(f"Dielectric polarization energy scale: {1000*field_energy:.2f} meV/cell")
print("all good")
```

It prints:

```
Invariant counts: normal*squares, normal*products, shear*squares, shear*products
  full space group: [2, 0, 0, 0]
  translations only: [9, 0, 9, 0]
  cation site group: [2, 2, 0, 0]
  oxygen site group: [2, 0, 0, 1]
Shear invariants for q orders 1 to 8: [0, 0, 0, 0, 0, 0, 0, 0]
BOND MODEL (symmetry demonstration)
Hf-O strength 1500 eV, decay 0.035 nm, length 0.2200 nm
O-O strength 2000 eV, decay 0.030 nm, length 0.2540 nm
g1 formula / direct: 15785.9 / 15785.9 eV/nm^2
g2 formula / direct: -17143.1 / -17143.0 eV/nm^2
Local shear coefficient Lambda: -8602.8 eV/nm^2
Oxygens with positive / negative local term: 4 / 4
Total e_xy*qx*qy coefficient below 1 eV/nm^2: True
Total e_zz*qx*qy coefficient below 1 eV/nm^2: True
Bond change at one special site: 10 %
Special O: e_xy*qx*qy coefficient -860.3 eV/nm^2
Special Hf: e_zz*qx*qy coefficient -1980.9 eV/nm^2
LANDAU MODEL (rough HfO2-like inputs)
Lattice constant 0.508 nm; cell volume 0.13110 nm^3
C11, C12, C44: 550, 100, 80 GPa
A: 900 eV/nm^2; B, D: 6.500e+05, 2.000e+06 eV/nm^4
g1, g2: -11000, -1000 eV/nm^2
Quartic reduction by strain: 1.3643e+05 eV/nm^4
Relaxed quartic coefficient: 5.1357e+05 eV/nm^4
Oxygen displacement q0: 0.02960 nm
Strain e_zz, e_xx: 2.205, -0.175 %
Tetragonal strain e_zz-e_xx: 2.380 %
Trace of strain: 1.856 %
Axial ratio c/a: 1.0238
Well depth: 0.3943 eV/cell = 98.6 meV per HfO2
FILM (energies relative to the equally strained cubic film)
Zero in-plane strain, z / x arm: -0.3928 / -0.3121 eV/cell
In-plane strain 1.0 %, z / x arm: -0.3755 / -0.3980 eV/cell
Energy z minus x at that strain: 22.48 meV/cell
Crossover in-plane strain: 0.790 %
NEGLECTED EFFECTS
Bond-model coupling / linear law, small q: 0.978
Bond-model coupling / linear law, q0: 1.013
Single-cell mode quantum: 34.3 meV
Single-cell rms q at 300 / 700 K: 0.00286 / 0.00415 nm
Rough thermal expansion coefficient: 1.0e-05 1/K
Thermal strain from 300 to 700 K: 0.40 %
Field 3.0 MV/cm, rough relative permittivity 30
Dielectric polarization energy scale: 9.45 meV/cell
all good
```
